# Thermally averaged gap of a dimer with exponential hopping: a program that tests the result

```python
"""
Result under test: a two-site dimer has hopping t(u) = t0 exp(-beta u), where u
is a harmonic bond stretch in thermal equilibrium with mean zero. Its mean gap is
    G(T) = 2 t0 exp(x),  x = beta^2 sigma^2 / 2,
    sigma^2 = (hbar / 2 mu omega) coth(hbar omega / 2 k T).
G rises with T. The second-order expansion in u gives 2 t0 (1 + x), too low by
the fraction R = 1 - (1 + x) exp(-x).
A free Morse bond (range parameter a) also lengthens, which can reverse the rise.
Units inside the program: eV, nm, K.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

# Inputs: molecular mass from C22H14, other values round and rough
t0 = 0.050            # eV
beta = 20.0           # 1/nm
quantum = 0.005       # hbar omega, eV
morse_a = 10.0        # 1/nm
slip_period = 0.5     # nm, period of the hopping under sideways slip
disorder = 0.030      # eV, rms difference of the site energies
molecule_mass = 22 * 12.011 + 14 * 1.008   # u
reduced_mass = molecule_mass / 2
kB = const.k / const.e
hbar2_over_mu = (const.hbar**2 / (reduced_mass * const.atomic_mass)
                 / const.e * 1e18)          # eV nm^2
stiffness = quantum**2 / hbar2_over_mu      # eV/nm^2
zero_point_var = hbar2_over_mu / (2 * quantum)
well_depth = stiffness / (2 * morse_a**2)


def variance(T):
    if T == 0:
        return zero_point_var
    return zero_point_var / np.tanh(quantum / (2 * kB * T))


def exponent(T):
    return beta**2 * variance(T) / 2


def gap_exact(T):
    return 2 * t0 * np.exp(exponent(T))


def shortfall(x):
    return 1 - (1 + x) * np.exp(-x)


def level_gap(u, site_difference=0.0):
    """Gap from numerical eigenvalues of the 2x2 Hamiltonian."""
    u, d = np.broadcast_arrays(np.asarray(u, float), site_difference)
    H = np.zeros(u.shape + (2, 2))
    H[..., 0, 0], H[..., 1, 1] = d / 2, -d / 2
    H[..., 0, 1] = H[..., 1, 0] = -t0 * np.exp(-beta * u)
    E = np.linalg.eigvalsh(H)
    return E[..., 1] - E[..., 0]


# Quantum oscillator on a uniform grid (sinc basis)
grid = np.linspace(-0.2, 0.4, 601)
step = grid[1] - grid[0]
index = np.arange(grid.size)
separation = index[:, None] - index[None, :]
safe = np.where(separation == 0, 1, separation)
kinetic = np.where(separation == 0, np.pi**2 / 3,
                   2.0 * (-1.0)**np.abs(separation) / safe**2)
kinetic *= hbar2_over_mu / (2 * step**2)


def solve(potential):
    return np.linalg.eigh(kinetic + np.diag(potential))


def probabilities(solution, T):
    E, vectors = solution
    if T == 0:
        return vectors[:, 0]**2
    w = np.exp(-(E - E[0]) / (kB * T))
    return vectors**2 @ (w / w.sum())


def morse(a):
    return stiffness / (2 * a**2) * (1 - np.exp(-a * grid))**2


harmonic = solve(stiffness * grid**2 / 2)
gap_on_grid = level_gap(grid)


def gap_numeric(T):
    return probabilities(harmonic, T) @ gap_on_grid


# Test: exact average against diagonalization
temperatures = [0, 100, 200, 300, 400]
for T in temperatures:
    assert np.isclose(gap_numeric(T), gap_exact(T), rtol=1e-7)

# Test: the thermal position density is Gaussian
density = probabilities(harmonic, 300) / step
s2 = variance(300)
gaussian = np.exp(-grid**2 / (2 * s2)) / np.sqrt(2 * np.pi * s2)
assert np.max(np.abs(density - gaussian)) < 1e-7 * gaussian.max()

# Test: thermal trace of ordered exponentials of ladder operators
size, q, s, r = 60, 0.5, 0.3, 0.5
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
rho = np.diag(q**np.arange(size))
rho /= np.trace(rho)
trace = np.trace(rho @ expm(s * lower.T) @ expm(r * lower))
assert np.isclose(trace, np.exp(r * s * q / (1 - q)), rtol=1e-9)


# Test: slope with temperature
def slope(T):
    z = quantum / (2 * kB * T)
    return (gap_exact(T) * beta**2 / 2 * zero_point_var
            * z / T / np.sinh(z)**2)


for T in (50, 300):
    difference = gap_numeric(T + 0.5) - gap_numeric(T - 0.5)
    assert difference > 0
    assert np.isclose(difference, slope(T), rtol=1e-3)

# Test: second-order expansion, its error and the bounds on the error
h = 1e-4
curvature = (level_gap(h) - 2 * level_gap(0.0) + level_gap(-h)) / h**2
for T in (300, 400):
    p = probabilities(harmonic, T)
    quadratic = level_gap(0.0) + curvature * (p @ grid**2) / 2
    x = exponent(T)
    error = 1 - quadratic / gap_numeric(T)
    assert np.isclose(quadratic, 2 * t0 * (1 + x), rtol=1e-6)
    assert np.isclose(error, shortfall(x), rtol=1e-3)
    assert x**2 / 2 - x**3 / 3 < error < x**2 / 2

# Test: small-amplitude rule for a Morse bond, on both sides of beta = 3a
weak_a = 1.0
p_weak = probabilities(solve(morse(weak_a)), 300)
assert np.isclose(p_weak @ grid, 1.5 * weak_a * s2, rtol=0.02)
for b in (2.0, 4.0):
    measured = np.log(p_weak @ np.exp(-b * grid))
    predicted = (b**2 - 3 * weak_a * b) * s2 / 2
    assert np.isclose(measured, predicted, rtol=0.02)

# Free Morse pair with the parameters of the example
free = solve(morse(morse_a))
p_free = {T: probabilities(free, T) for T in (0, 300)}
gap_free = {T: p_free[T] @ gap_on_grid for T in p_free}
y = np.exp(-morse_a * grid)
for T in p_free:
    assert abs(p_free[T] @ (y**2 - y)) < 1e-5
    assert gap_free[T] < 2 * t0
assert gap_free[300] < gap_free[0]

# Sideways slip with the same stiffness and mass
wave = 2 * np.pi / slip_period
slip = np.linspace(-0.2, 0.2, 8001)
slip_factor = {}
for T in (0, 300):
    w = np.exp(-slip**2 / (2 * variance(T)))
    slip_factor[T] = np.sum(w * np.abs(np.cos(wave * slip))) / w.sum()
    assert np.isclose(slip_factor[T], np.exp(-wave**2 * variance(T) / 2),
                      rtol=1e-6)

# Site-energy disorder, independent of the stretch
nodes, weights = np.polynomial.hermite_e.hermegauss(60)
weights = weights / weights.sum()
gaps = level_gap(np.sqrt(s2) * nodes[:, None], disorder * nodes[None, :])
gap_disorder = weights @ gaps @ weights
assert gap_disorder > gap_exact(300)

# Relaxation after one electron is removed from the upper level:
# local minimum for a harmonic bond (a Morse bond contracts less)
contraction = brentq(lambda c: stiffness * c
                     - beta * t0 * np.exp(beta * c), 0, 1 / beta)
minimum = minimize_scalar(lambda u: stiffness * u**2 / 2
                          - t0 * np.exp(-beta * u),
                          bounds=(-1 / beta, 0), method="bounded",
                          options={"xatol": 1e-9})
assert np.isclose(-minimum.x, contraction, atol=1e-6)

# Formal temperature at which the second-order error is one percent
x_one = brentq(lambda x: shortfall(x) - 0.01, 1e-3, 1)
T_one = brentq(lambda T: exponent(T) - x_one, 10, 5000)

print("INPUTS")
print(f"hopping t0 = {1e3*t0:.1f} meV, gap at u=0: {2e3*t0:.1f} meV")
print(f"decay constant beta = {beta:.1f} 1/nm")
print(f"vibrational quantum = {1e3*quantum:.1f} meV")
print(f"molecular mass = {molecule_mass:.2f} u")
print(f"reduced mass = {reduced_mass:.2f} u")
print(f"stiffness = {stiffness:.2f} eV/nm^2")
print(f"kT at 300 K = {1e3*kB*300:.3f} meV")
print("FIXED MEAN SEPARATION")
for T in temperatures:
    x = exponent(T)
    print(f"T = {T} K: sigma = {1e3*np.sqrt(variance(T)):.3f} pm, "
          f"x = {x:.5f}")
    print(f"  exact gap {1e3*gap_exact(T):.3f} meV, "
          f"quadratic {2e3*t0*(1+x):.3f} meV")
    print(f"  error {100*shortfall(x):.4f} % of gap, "
          f"{100*(1-x/np.expm1(x)):.2f} % of shift")
rise = gap_exact(300) - gap_exact(0)
print(f"rise of exact gap, 0 to 300 K = {1e3*rise:.3f} meV")
print(f"slope at 300 K = {1e6*slope(300):.2f} micro-eV/K")
print(f"weight centre at 300 K: u = {-1e3*beta*s2:.3f} pm")
x300 = exponent(300)
print(f"error bounds at 300 K: {100*(x300**2/2-x300**3/3):.4f} "
      f"to {100*x300**2/2:.4f} %")
print(f"1 % error: x = {x_one:.4f}, formal T = {T_one:.0f} K")
print("NEGLECTED EFFECTS")
print(f"Morse a = {morse_a:.1f} 1/nm, 3a = {3*morse_a:.1f} 1/nm")
print(f"Morse well depth = {well_depth:.3f} eV")
print(f"Morse mean stretch at 300 K = {1e3*(p_free[300]@grid):.3f} pm")
print(f"  leading estimate 3 a sigma^2/2 = {1.5e3*morse_a*s2:.3f} pm")
print(f"Morse gap at 0 K = {1e3*gap_free[0]:.3f} meV")
print(f"Morse gap at 300 K = {1e3*gap_free[300]:.3f} meV")
print(f"  change 0 to 300 K = {1e3*(gap_free[300]-gap_free[0]):.3f} meV")
print(f"slip period = {slip_period:.2f} nm")
print(f"slip factor on gap: 0 K {slip_factor[0]:.5f}, "
      f"300 K {slip_factor[300]:.5f}")
print(f"site disorder = {1e3*disorder:.1f} meV rms")
print(f"  added gap at 300 K = {1e3*(gap_disorder-gap_exact(300)):.3f} meV")
print(f"harmonic-bond contraction with a hole = {1e3*contraction:.2f} pm")
print(f"  static gap there = {1e3*level_gap(-contraction):.2f} meV")
print("tests ok")
```

Output:

```
INPUTS
hopping t0 = 50.0 meV, gap at u=0: 100.0 meV
decay constant beta = 20.0 1/nm
vibrational quantum = 5.0 meV
molecular mass = 278.35 u
reduced mass = 139.18 u
stiffness = 83.24 eV/nm^2
kT at 300 K = 25.852 meV
FIXED MEAN SEPARATION
T = 0 K: sigma = 5.480 pm, x = 0.00601
  exact gap 100.603 meV, quadratic 100.601 meV
  error 0.0018 % of gap, 0.30 % of shift
T = 100 K: sigma = 10.316 pm, x = 0.02128
  exact gap 102.151 meV, quadratic 102.128 meV
  error 0.0223 % of gap, 1.06 % of shift
T = 200 K: sigma = 14.440 pm, x = 0.04170
  exact gap 104.258 meV, quadratic 104.170 meV
  error 0.0846 % of gap, 2.07 % of shift
T = 300 K: sigma = 17.651 pm, x = 0.06231
  exact gap 106.429 meV, quadratic 106.231 meV
  error 0.1863 % of gap, 3.08 % of shift
T = 400 K: sigma = 20.368 pm, x = 0.08297
  exact gap 108.651 meV, quadratic 108.297 meV
  error 0.3257 % of gap, 4.09 % of shift
rise of exact gap, 0 to 300 K = 5.827 meV
slope at 300 K = 21.97 micro-eV/K
weight centre at 300 K: u = -6.231 pm
error bounds at 300 K: 0.1861 to 0.1941 %
1 % error: x = 0.1486, formal T = 717 K
NEGLECTED EFFECTS
Morse a = 10.0 1/nm, 3a = 30.0 1/nm
Morse well depth = 0.416 eV
Morse mean stretch at 300 K = 5.246 pm
  leading estimate 3 a sigma^2/2 = 4.673 pm
Morse gap at 0 K = 99.700 meV
Morse gap at 300 K = 96.651 meV
  change 0 to 300 K = -3.048 meV
slip period = 0.50 nm
slip factor on gap: 0 K 0.99763, 300 K 0.97570
site disorder = 30.0 meV rms
  added gap at 300 K = 4.413 meV
harmonic-bond contraction with a hole = 16.82 pm
  static gap there = 139.98 meV
tests ok
```
